**Gaunt contribution to the four-component Fock matrix**

For the Gaunt operator $g=-\boldsymbol\alpha_1\cdot\boldsymbol\alpha_2/r_{12}$ (hartree units) the Fock term is $F^G=J-K$, where $J$ fills only the LS and SL blocks and vanishes for a Kramers-paired density $D$, while $-K^{XY}$ is built from the opposite block $D^{\bar X\bar Y}$; L and S are the large and small components and $\bar X$ is the component opposite to $X$. The blocks are formed from real scalar integrals with the identity $\sum_k\sigma_kM\sigma_k=3M^0-\boldsymbol\sigma\cdot\mathbf M$, which is asserted symbolically. On a two-centre s, p, d basis with random spinors the program asserts agreement with the spinor Gaunt matrices of PySCF, with the energy from explicit currents and with a finite-difference gradient, and it asserts the block selection rule, $J=0$ for paired spinors, positivity of $-K$ and the trace identities. For $1s^2$ it asserts the closed form of $E_G$ against quadrature, the limit $\alpha^2Z^3/4$ and the Gaussian-basis value, the block split 3/8, 3/8, 1/8, 1/8, and the pair terms $+1/3$, $+2/3$, $-1/3$ of $E_G$. The output gives, for a point nucleus and 22 s Gaussians, a first-order $E_G$ of 7.592 hartree and a self-consistent shift of 7.583 hartree for Hg$^{78+}$. For Hg$^{76+}$ it gives 9.497 hartree, with the LL fraction risen to 0.383.

## Numerical verification

```python
# Gaunt term g = -alpha1.alpha2/r12 in the four-component Fock matrix (hartree units).
# Claim: F^G = J - K; J lives in LS,SL only and vanishes for Kramers-paired densities;
#   -K^{XY}_{mn} = + sum (m^X l^Xbar | k^Ybar n^Y)_sigma D^{Xbar Ybar}_{lk},
#   spin sum: sum_k s_k M s_k = 2 tr(M) - M.  LL<-D^SS, SS<-D^LL, LS<-D^SL.
# 1s^2: block split 3/8,3/8,1/8,1/8 and a closed form for point-nucleus Dirac orbitals.
# Basis: L = g_mu|s>, S = sigma.p g_mu|s>/(2c), ordered (L/S, spin, mu); f_A = d_i g_lambda.
# G[A,m,B,n] = (f_A g_m|f_B g_n); X expands the S basis in f_A x spin; D = C C^dagger.
import numpy as np, sympy as sp
from scipy.constants import alpha, physical_constants
from scipy.linalg import eigh, block_diag
from scipy.integrate import quad
from scipy.special import gamma as Gam, hyp2f1
from pyscf import gto, lib
from pyscf.scf import dhf
c = 1/alpha
lib.param.LIGHT_SPEED = c
eV = physical_constants['Hartree energy in eV'][0]
sig = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]], complex)
es = lambda *a: np.einsum(*a, optimize=True)
mx = lambda a: np.abs(a).max()

# spin identity, symbolic
m0, m1, m2, m3 = sp.symbols('m0:4')
ss = [sp.Matrix([[0, 1], [1, 0]]), sp.Matrix([[0, -sp.I], [sp.I, 0]]), sp.Matrix([[1, 0], [0, -1]])]
vec = m1*ss[0] + m2*ss[1] + m3*ss[2]
M = m0*sp.eye(2) + vec
lhs = ss[0]*M*ss[0] + ss[1]*M*ss[1] + ss[2]*M*ss[2]
assert (lhs - 3*m0*sp.eye(2) + vec).expand() == sp.zeros(2)
assert (lhs - 2*M.trace()*sp.eye(2) + M).expand() == sp.zeros(2)

class Gaunt:
    def __init__(s, mol):
        n = s.n = mol.nao_nr(); m = s.m = 3*n
        e = mol.intor('int2e_ip1ip2', comp=9).reshape(3, 3, n, n, n, n)
        s.G = e.transpose(0, 2, 3, 1, 4, 5).reshape(m, n, m, n).astype(complex)
        s.X = (-0.5j/c*es('its,lm->tilsm', sig, np.eye(n))).reshape(2*m, 2*n)
        u = np.vstack(mol.sph2spinor_coeff()); s.U = block_diag(u, u)
    def fock(s, D):
        """returns J and -K from the derived block formulas"""
        n, m, X, G = s.n, s.m, s.X, s.G; N = 2*n; Xh = X.conj().T
        LL = D[:N, :N].reshape(2, n, 2, n); SS = (X@D[N:, N:]@Xh).reshape(2, m, 2, m)
        SL = (X@D[N:, :N]).reshape(2, m, 2, n); LS = (D[:N, N:]@Xh).reshape(2, n, 2, m)
        fz = lambda A: 2*es('st,ab->satb', np.eye(2), A[0, :, 0]+A[1, :, 1]) - A
        K = np.zeros((2*N, 2*N), complex); J = K.copy()
        K[:N, :N] = es('AmBn,sAtB->smtn', G, fz(SS)).reshape(N, N)
        K[N:, N:] = Xh@es('AlBk,sltk->sAtB', G, fz(LL)).reshape(2*m, 2*m)@X
        K[:N, N:] = es('AmBk,sAtk->smtB', G, fz(SL)).reshape(N, 2*m)@X
        K[N:, :N] = Xh@es('AlBn,sltB->sAtn', G, fz(LS)).reshape(2*m, N)
        j = es('xuv,vBuk->xBk', sig, SL) + es('xuv,vkuB->xBk', sig, LS)
        a = es('AmBk,xBk->xAm', G, j)
        J[:N, N:] = -es('xst,xAm->smtA', sig, a).reshape(N, 2*m)@X
        J[N:, :N] = -Xh@es('xst,xAm->sAtm', sig, a).reshape(2*m, N)
        return J, K
    def pairs(s, C):
        """(ij|g|kl) from explicit transition currents"""
        N = 2*s.n; o = C.shape[1]
        L = C[:N].reshape(2, s.n, o); S = (s.X@C[N:]).reshape(2, s.m, o)
        j = es('smi,xst,tAj->xijAm', L.conj(), sig, S) + es('sAi,xst,tmj->xijAm', S.conj(), sig, L)
        pot = np.tensordot(j, s.G, axes=([3, 4], [2, 3]))
        return -es('xijAm,xklAm->ijkl', j, pot)
    def energy(s, C):
        p = s.pairs(C)
        return 0.5*(np.einsum('iijj->', p) - np.einsum('ijji->', p)).real
    def blocks(s, F, D):
        N = 2*s.n; L, S = slice(0, N), slice(N, 2*N)
        return np.array([0.5*np.trace(F[a, b]@D[b, a]) for a, b in ((L, L), (S, S), (L, S), (S, L))])

# two-centre model basis (atom labels only place the functions), random spinors
mol = gto.M(atom='H 0 0 0; H 0.3 0.2 1.1', unit='Bohr', verbose=0,
            basis={'H': [[0, [1.3, 1.]], [1, [0.9, 1.]], [2, [0.7, 1.]]]})
g = Gaunt(mol); N = 2*g.n; U = g.U
mf0, mf1 = dhf.UHF(mol), dhf.UHF(mol); mf1.with_gaunt = True
mf0.direct_scf_tol = mf1.direct_scf_tol = 1e-18
def reference(D):
    d = U.conj().T@D@U
    j0, k0 = mf0.get_jk(mol, d, hermi=1); j1, k1 = mf1.get_jk(mol, d, hermi=1)
    return U@(j1-j0)@U.conj().T, -U@(k1-k0)@U.conj().T
rng = np.random.default_rng(1)
rnd = lambda o: (rng.normal(size=(2*N, o)) + 1j*rng.normal(size=(2*N, o)))/4
C = rnd(3); D = C@C.conj().T
J, K = g.fock(D); Jr, Kr = reference(D)
assert mx(J-Jr) < 1e-6*mx(Jr) and mx(K-Kr) < 1e-6*mx(Kr)
assert mx(Jr[:N, :N]) + mx(Jr[N:, N:]) < 1e-7*mx(Jr) and mx(Jr) > 1e-2*mx(Kr)
E = g.energy(C)
assert abs(E - 0.5*np.trace((J+K)@D).real) < 1e-10*abs(E)
Y = rnd(3); h = 1e-4
fd = (g.energy(C+h*Y) - g.energy(C-h*Y))/(2*h)
an = 2*np.trace(Y.conj().T@(J+K)@C).real
assert abs(fd-an) < 1e-5*abs(an)
print(f"model, unpaired: dE/deps finite diff {fd:.8e}, from Fock {an:.8e} hartree")
print(f"model, unpaired: max|J|/max|K| = {mx(J)/mx(K):.4f}")
L_, S_ = slice(0, N), slice(N, 2*N)
for src, dst in (([(L_, L_)], [(S_, S_)]), ([(S_, S_)], [(L_, L_)]),
                 ([(L_, S_), (S_, L_)], [(L_, S_), (S_, L_)])):
    Db = np.zeros_like(D)
    for b in src: Db[b] = D[b]
    Kb = reference(Db)[1]
    for b in dst:
        assert mx(Kb[b]-K[b]) < 1e-6*mx(K[b]); Kb[b] = 0
    assert mx(Kb) < 1e-7*mx(K)
th = np.kron((-1j*sig[1]).real, np.eye(g.n)); TH = block_diag(th, th)
C2 = np.hstack([C, TH@C.conj()]); D2 = C2@C2.conj().T
J2, K2 = g.fock(D2); J2r, K2r = reference(D2)
assert mx(J2) < 1e-12*mx(K2) and mx(J2r) < 1e-7*mx(K2r) and mx(K2-K2r) < 1e-6*mx(K2r)
assert mx(TH@K2r.conj()@TH.T - K2r) < 1e-6*mx(K2r) and mx(TH@K.conj()@TH.T - K) > 1e-2*mx(K)
w = np.linalg.eigvalsh(K2); assert w.min() > -1e-10*w.max()
b2 = g.blocks(K2r, D2); E2 = g.energy(C2)
assert E2 > 0 and abs(b2.sum()-E2) < 1e-6*E2 and mx(b2.imag) < 1e-6*E2
assert abs(b2[0]-b2[1]) < 1e-6*E2 and abs(b2[2]-b2[3]) < 1e-6*E2
assert mx(b2[2]) > 1e-4*E2
print(f"model, paired: max|J|/max|K| = {mx(J2)/mx(K2):.1e}")
print("model, paired: block fractions LL SS LS SL =", " ".join(f"{x:.5f}" for x in b2.real/E2))

# closed form for point-nucleus Dirac 1s^2 against radial quadrature
def closed(Z):
    y = np.sqrt(1-(Z*alpha)**2)
    return (8/3)*Z*(Z*alpha)**2*Gam(4*y+1)*hyp2f1(1, 4*y+1, 2*y+3, 0.5)/(Gam(2*y+1)**2*(2*y+2)*2**(4*y+1))
Z = 80; gam = np.sqrt(1-(Z*alpha)**2)
P = lambda r: np.sqrt(1+gam)*r**gam*np.exp(-Z*r)
Q = lambda r: -np.sqrt(1-gam)*r**gam*np.exp(-Z*r)
qd = lambda f, a, b: quad(f, a, b, epsabs=0, epsrel=1e-10, limit=200)[0]
nrm = qd(lambda r: P(r)**2+Q(r)**2, 0, 0.5)
Eq = (16/3)*qd(lambda r: P(r)*Q(r)/r**2*qd(lambda t: P(t)*Q(t)*t, 0, r), 1e-12, 0.5)/nrm**2
assert abs(Eq-closed(Z)) < 1e-7*Eq
assert abs(closed(1)/(alpha**2/4)-1) < 3*alpha**2

# Hg ions: analytic s-Gaussian Dirac-Coulomb matrices, per-spin radial density d
n, a0, ratio = 22, 25.0, 2.3
a = a0*ratio**np.arange(n)
hg = gto.M(atom='Hg 0 0 0', charge=78, verbose=0, basis={'Hg': [[0, [x, 1.]] for x in a]})
g = Gaunt(hg)
NN = np.outer((2*a/np.pi)**.75, (2*a/np.pi)**.75); p = a[:, None]+a; ab = np.outer(a, a)
S = NN*(np.pi/p)**1.5; T = 3*ab/p*S; V = -Z*NN*2*np.pi/p; W = -Z*4*ab*NN*2*np.pi/p**2
hD = np.block([[V, T], [T, W/(4*c*c)-T]]); S4 = block_diag(S, T/(2*c*c))
p1, p2 = p[:, :, None, None], p[None, None]; st = p1+p2
k1, k2 = ab[:, :, None, None]/c**2, ab[None, None]/c**2
LLLL = 2*np.pi**2.5/(p1*p2*np.sqrt(st))*NN[:, :, None, None]*NN[None, None]
LLSS = LLLL*k2*(1/p2+.5/st)
SSSS = LLLL*k1*k2*((1/p1+.5/st)*(1/p2+.5/st)+.5/st**2)
def coulomb(d):
    l, s, x = d[:n, :n], d[n:, n:], d[:n, n:]
    FL = 2*es('mnkl,lk->mn', LLLL, l)+2*es('mnkl,lk->mn', LLSS, s)-es('mlkn,lk->mn', LLLL, l)
    FS = 2*es('klmn,lk->mn', LLSS, l)+2*es('mnkl,lk->mn', SSSS, s)-es('mlkn,lk->mn', SSSS, s)
    FX = -es('mlkn,lk->mn', LLSS, x)
    return np.block([[FL, FX], [FX.T, FS]])
full = lambda d: np.block([[np.kron(np.eye(2), d[i*n:(i+1)*n, j*n:(j+1)*n]) for j in (0, 1)] for i in (0, 1)])
idx = np.r_[0:n, 2*n:3*n]
def gaunt_rad(d):
    Jg, Kg = g.fock(full(d).astype(complex)); F = Jg+Kg; r = F[np.ix_(idx, idx)].real
    assert mx(F-full(r)) < 1e-9*mx(F)
    return r
sc = 1/np.sqrt(np.diag(S4))
def solve(F, o):
    e, v = eigh(F*np.outer(sc, sc), S4*np.outer(sc, sc))
    return e[n:n+o], (sc[:, None]*v)[:, n:n+o]
def scf(o, with_gaunt, v):
    old = 0
    for it in range(15):
        d = v@v.T; Gm = coulomb(d) + (gaunt_rad(d) if with_gaunt else 0)
        En = np.sum(d*(2*hD+Gm)); e, v = solve(hD+Gm, o)
        dE = abs(En-old); old = En
        if dE < 1e-8: break
    assert dE < 1e-6
    return En, e, v
def report(tag, v):
    d = v@v.T; F = gaunt_rad(d); b = g.blocks(full(F), full(d)).real; Eg = b.sum()
    print(f"{tag}: first-order E_G = {Eg:.5f} hartree = {Eg*eV:.2f} eV")
    print(f"{tag}: blocks LL SS LS SL =", " ".join(f"{x:.5f}" for x in b), "hartree")
    print(f"{tag}: fractions =", " ".join(f"{x:.5f}" for x in b/Eg))
    print(f"{tag}: first-order orbital shifts =", " ".join(f"{x:.5f}" for x in np.diag(v.T@F@v)), "hartree")
    return Eg, b/Eg
print(f"1/alpha = {c:.6f}, Z = {Z}, Z alpha = {Z*alpha:.6f}, gamma = {gam:.6f}")
print(f"basis: {n} s Gaussians, exponents {a[0]:.1f} to {a[-1]:.3e} bohr^-2, ratio {ratio}")
e1, vh = solve(hD, 2)
print(f"hydrogenic 1s energy: basis {e1[0]:.3f}, Dirac {c*c*(gam-1):.3f} hartree")
assert abs(e1[0]/(c*c*(gam-1))-1) < 3e-4   # Gaussians miss the r^(gamma-1) cusp
print(f"1s^2 E_G closed form {closed(Z):.5f}, quadrature {Eq:.5f} hartree")
print(f"1s^2 E_G closed form = {closed(Z)*eV:.2f} eV")
print(f"alpha^2 Z^3/4 = {alpha**2*Z**3/4:.5f} hartree, ratio {closed(Z)/(alpha**2*Z**3/4):.4f}")
split = np.array([3, 3, 1, 1])/8
Eh, fh = report("hydrogenic 1s2", vh[:, :1])
assert abs(Eh/closed(Z)-1) < 1e-3 and mx(fh-split) < 1e-8   # basis-set tolerance on Eh
EC, eC, vC = scf(1, False, vh[:, :1])
mf = dhf.UHF(hg); Uh = g.U; dC = vC@vC.T; ds = Uh.conj().T@full(dC)@Uh
vj, vk = mf.get_jk(hg, ds, hermi=1)
assert abs(0.5*np.trace((vj-vk)@ds).real/np.sum(dC*coulomb(dC))-1) < 1e-6
assert abs(np.trace(mf.get_hcore()@ds).real/(2*np.sum(dC*hD))-1) < 1e-7
assert abs(np.trace(mf.get_ovlp()@ds).real-2) < 1e-7
print(f"Hg78+ DHF: E = {EC:.4f}, eps_1s = {eC[0]:.4f} hartree")
print(f"Hg78+ DHF: Coulomb repulsion = {np.sum(dC*coulomb(dC)):.4f} hartree")
E1, f1 = report("Hg78+ DHF", vC)
assert mx(f1-split) < 1e-8
Cs = np.zeros((4*n, 2), complex); Cs[idx, 0] = vC[:, 0]; Cs[idx+n, 1] = vC[:, 0]
pr = g.pairs(Cs).real
print(f"Hg78+ pair direct {pr[0,0,1,1]:.5f}, pair exchange {-pr[0,1,1,0]:.5f}, self {pr[0,0,0,0]:.5f} hartree")
assert mx(np.array([pr[0, 0, 1, 1], -pr[0, 1, 1, 0], pr[0, 0, 0, 0]])/E1-np.array([1, 2, -1])/3) < 1e-8
EG, eG, vG = scf(1, True, vC)
print(f"Hg78+ DHF+Gaunt SCF: E = {EG:.4f}, eps_1s = {eG[0]:.4f} hartree")
print(f"Hg78+ SCF Gaunt shift = {EG-EC:.5f} hartree = {(EG-EC)*eV:.2f} eV")
print(f"Hg78+ relaxation = {EG-EC-E1:.5f}, eps_1s shift = {eG[0]-eC[0]:.5f} hartree")
assert abs(EG-EC-E1) < 0.02*E1   # relaxation is second order in g
EB, eB, vB = scf(2, False, vh)
print(f"Hg76+ DHF: E = {EB:.4f}, eps_1s = {eB[0]:.4f}, eps_2s = {eB[1]:.4f} hartree")
E4, f4 = report("Hg76+ DHF", vB)
Cb = np.zeros((4*n, 4), complex); Cb[idx, :2] = vB; Cb[idx+n, 2:] = vB
assert abs(g.energy(Cb)/E4-1) < 1e-9
assert abs(f4[0]-f4[1]) < 1e-9 and f4[0] > 3/8+1e-4
print("all assertions hold")
```

It prints:

```
model, unpaired: dE/deps finite diff -2.41184593e-04, from Fock -2.41184591e-04 hartree
model, unpaired: max|J|/max|K| = 0.3112
model, paired: max|J|/max|K| = 1.9e-17
model, paired: block fractions LL SS LS SL = 0.43941 0.43941 0.06059 0.06059
1/alpha = 137.035999, Z = 80, Z alpha = 0.583788, gamma = 0.811906
basis: 22 s Gaussians, exponents 25.0 to 9.868e+08 bohr^-2, ratio 2.3
hydrogenic 1s energy: basis -3532.174, Dirac -3532.192 hartree
1s^2 E_G closed form 7.68667, quadrature 7.68667 hartree
1s^2 E_G closed form = 209.16 eV
alpha^2 Z^3/4 = 6.81617 hartree, ratio 1.1277
hydrogenic 1s2: first-order E_G = 7.68654 hartree = 209.16 eV
hydrogenic 1s2: blocks LL SS LS SL = 2.88245 2.88245 0.96082 0.96082 hartree
hydrogenic 1s2: fractions = 0.37500 0.37500 0.12500 0.12500
hydrogenic 1s2: first-order orbital shifts = 7.68654 hartree
Hg78+ DHF: E = -7006.4118, eps_1s = -3474.3164 hartree
Hg78+ DHF: Coulomb repulsion = 57.7790 hartree
Hg78+ DHF: first-order E_G = 7.59249 hartree = 206.60 eV
Hg78+ DHF: blocks LL SS LS SL = 2.84718 2.84718 0.94906 0.94906 hartree
Hg78+ DHF: fractions = 0.37500 0.37500 0.12500 0.12500
Hg78+ DHF: first-order orbital shifts = 7.59249 hartree
Hg78+ pair direct 2.53083, pair exchange 5.06166, self -2.53083 hartree
Hg78+ DHF+Gaunt SCF: E = -6998.8285, eps_1s = -3466.7844 hartree
Hg78+ SCF Gaunt shift = 7.58330 hartree = 206.35 eV
Hg78+ relaxation = -0.00919, eps_1s shift = 7.53197 hartree
Hg76+ DHF: E = -8727.3392, eps_1s = -3437.2609, eps_2s = -853.6416 hartree
Hg76+ DHF: first-order E_G = 9.49682 hartree = 258.42 eV
Hg76+ DHF: blocks LL SS LS SL = 3.64095 3.64095 1.10746 1.10746 hartree
Hg76+ DHF: fractions = 0.38339 0.38339 0.11661 0.11661
Hg76+ DHF: first-order orbital shifts = 8.45475 1.04207 hartree
all assertions hold
```
